# Die survival and lifetime scaling when segments share one gamma-distributed defect intensity: test program

```python
"""
Result under test: if N segments of a die share one gamma-distributed defect
intensity G (mean 1, shape alpha), and a segment survives to time t with
probability exp(-G*x), x=(t/tau)**beta, then
    die survival S_N = (1 + N*x/alpha)**(-alpha) > S_1**N   (N > 1, t > 0),
while every failure quantile shifts exactly as N**(-1/beta).
tau: segment time scale (h), beta: conditional Weibull slope,
p: failed fraction, L = -ln(1-p).
A 'law' below is a pair (values of G, probability weights).
Example parameters are rough typical values for SiCOH between copper lines.
"""
import numpy as np
from scipy import constants, stats
from scipy.optimize import brentq
from scipy.special import polygamma

beta, alpha, tau, N = 1.3, 2.0, 1000.0, 1000
spacing_nm, voltage, temperature = 40.0, 12.0, 398.0
field = 10.0 * voltage / spacing_nm          # V/nm times 10 gives MV/cm
field_slope = 4.5                            # -d ln(tau)/dE, cm/MV
activation_eV = 0.8
segment_mm = 1.0


def load(t):
    return (t / tau) ** beta


def gamma_law(a):
    u = np.linspace(-60.0, 6.0, 6601)
    g = np.exp(u)
    w = stats.gamma.pdf(g, a, scale=1.0 / a) * g * (u[1] - u[0])
    assert abs(w.sum() - 1.0) < 1e-8
    return g, w / w.sum()


def shared_survival(t, n, law):
    g, w = law
    return w @ np.exp(-g * load(t)) ** n


def product_survival(t, n, law):
    return shared_survival(t, 1, law) ** n


def find_quantile(survival, p):
    root = brentq(lambda y: survival(np.exp(y)) - (1.0 - p),
                  -30.0, 25.0, xtol=1e-13, rtol=1e-13)
    return np.exp(root)


def closed_survival(t, n, a):
    return (1.0 + n * load(t) / a) ** (-a)


def closed_shared_quantile(p, n, a):
    return tau * (a / n * np.expm1(-np.log1p(-p) / a)) ** (1 / beta)


def closed_product_quantile(p, n, a):
    return tau * (a * np.expm1(-np.log1p(-p) / (a * n))) ** (1 / beta)


def weibull_slope(survival, t):
    h = 1e-4
    y = [np.log(-np.log(survival(t * np.exp(s)))) for s in (-h, h)]
    return (y[1] - y[0]) / (2 * h)


law = gamma_law(alpha)

# Closed survival and strict inequality against quadrature over G.
for a in (0.5, 2.0, 5.0):
    trial = gamma_law(a)
    for n in (2, 10, 1000):
        for t in (1.0, 20.0, 500.0):
            s = shared_survival(t, n, trial)
            assert np.isclose(s, closed_survival(t, n, a), rtol=1e-6)
            assert s > product_survival(t, n, trial)

# Simulated first failures: shared G against a separate G in each segment.
rng = np.random.default_rng(7)
dies, few = 60000, 8
clock = rng.exponential(size=(dies, few))
g_shared = rng.gamma(alpha, 1 / alpha, size=(dies, 1))
g_separate = rng.gamma(alpha, 1 / alpha, size=(dies, few))
t_mc = 250.0
for g_mc, expected in (
        (g_shared, closed_survival(t_mc, few, alpha)),
        (g_separate, closed_survival(t_mc, 1, alpha) ** few)):
    first = (tau * (clock / g_mc) ** (1 / beta)).min(axis=1)
    error = np.sqrt(expected * (1 - expected) / dies)
    assert abs(np.mean(first > t_mc) - expected) < 4.5 * error

# Intensity of a die whose segments have all survived.
t_show = 5.0
alive = np.exp(-N * law[0] * load(t_show))
posterior_mean = (law[1] @ (law[0] * alive)) / (law[1] @ alive)
assert np.isclose(posterior_mean, alpha / (alpha + N * load(t_show)),
                  rtol=1e-7)

# Spacing spread with the same variance of ln G as the gamma law.
log_mean = law[1] @ np.log(law[0])
log_var = law[1] @ (np.log(law[0]) - log_mean) ** 2
assert np.isclose(log_var, polygamma(1, alpha), rtol=1e-7)
sensitivity = beta * field_slope * field     # -d ln G / d ln(spacing)
relative_sd = np.sqrt(log_var) / sensitivity
sd_nm = relative_sd * spacing_nm
z = np.linspace(-5.0, 5.0, 2001)
wz = np.exp(-z ** 2 / 2)
wz /= wz.sum()
g_space = np.exp(beta * field_slope
                 * (10 * voltage / (spacing_nm + sd_nm * z) - field))
space_law = (g_space / (wz @ g_space), wz)

# Exact quantile shift for both shared laws; inequality for the second law.
for trial in (law, space_law):
    for p in (0.01, 0.5, 0.9):
        one = find_quantile(lambda t: shared_survival(t, 1, trial), p)
        many = find_quantile(lambda t: shared_survival(t, N, trial), p)
        assert np.isclose(many / one, N ** (-1 / beta), rtol=1e-7)
    assert shared_survival(5.0, N, trial) > product_survival(5.0, N, trial)

# Quantile formulas; product scaling is asymptotic but not exact.
for p in (1e-4, 0.01, 0.5):
    q_s = find_quantile(lambda t: shared_survival(t, N, law), p)
    q_p = find_quantile(lambda t: product_survival(t, N, law), p)
    assert np.isclose(q_s, closed_shared_quantile(p, N, alpha), rtol=1e-6)
    assert np.isclose(q_p, closed_product_quantile(p, N, alpha), rtol=1e-6)
seg50 = find_quantile(lambda t: shared_survival(t, 1, law), 0.5)
prod50 = find_quantile(lambda t: product_survival(t, N, law), 0.5)
prod50_big = find_quantile(lambda t: product_survival(t, 10 * N, law), 0.5)
assert abs(prod50 / seg50 * N ** (1 / beta) - 1) > 0.1
assert np.isclose(prod50_big / prod50, 10 ** (-1 / beta), rtol=1e-3)

# Leading survival gap and leading quantile gain at early times.
for a in (2.0, 5.0):
    trial = gamma_law(a)
    x = 1e-3 / few
    t = tau * x ** (1 / beta)
    gap = shared_survival(t, few, trial) - product_survival(t, few, trial)
    assert np.isclose(gap, few * (few - 1) * x ** 2 / (2 * a), rtol=5e-3)
    p = 0.01
    ratio = (find_quantile(lambda t: shared_survival(t, few, trial), p)
             / find_quantile(lambda t: product_survival(t, few, trial), p))
    lead = -np.log1p(-p) * (1 - 1 / few) / (2 * a * beta)
    assert np.isclose(ratio - 1, lead, rtol=2e-2)


# Effective number of independent segments.
def effective_number(t):
    return (np.log(shared_survival(t, N, law))
            / np.log(shared_survival(t, 1, law)))


x_grid = np.logspace(-5, 4, 28)
n_eff = np.array([effective_number(tau * x ** (1 / beta)) for x in x_grid])
assert np.all(np.diff(n_eff) < 0) and n_eff[0] < N and n_eff[-1] > 1
assert n_eff[0] > 0.99 * N
x_late = 1e6
late = effective_number(tau * x_late ** (1 / beta))
assert np.isclose(late - 1, np.log(N) / np.log(x_late / alpha), rtol=1e-2)
x = load(t_show)
assert np.isclose(effective_number(t_show),
                  np.log1p(N * x / alpha) / np.log1p(x / alpha), rtol=1e-6)

# Local Weibull slopes at the medians.
die50 = closed_shared_quantile(0.5, N, alpha)
slope_seg = weibull_slope(lambda t: shared_survival(t, 1, law), seg50)
slope_die = weibull_slope(lambda t: shared_survival(t, N, law), die50)
slope_prod = weibull_slope(lambda t: product_survival(t, N, law), prod50)
x = load(seg50)
slope_formula = beta * x / ((1 + x / alpha) * alpha * np.log1p(x / alpha))
assert np.isclose(slope_seg, slope_formula, rtol=1e-6)
assert np.isclose(slope_die, slope_seg, rtol=1e-6)
assert np.isclose(slope_prod, beta, rtol=1e-3) and slope_seg < beta
p_low = 1e-4
die_low = closed_shared_quantile(p_low, N, alpha)
tangent_low = seg50 * (-np.log1p(-p_low) / (N * np.log(2))) ** (1 / slope_seg)

# Neglected: independent spacing variation from segment to segment.
within_nm = 1.0
zh, wh = np.polynomial.hermite_e.hermegauss(21)
wh = wh / wh.sum()
h_seg = np.exp(sensitivity * within_nm / spacing_nm * zh)


def mixed_survival(t, n):
    conditional = np.exp(-np.outer(law[0] * load(t), h_seg)) @ wh
    return law[1] @ conditional ** n


mixed_shift = {}
for p in (0.01, 0.5):
    mixed_shift[p] = (find_quantile(lambda t: mixed_survival(t, N), p)
                      / find_quantile(lambda t: mixed_survival(t, 1), p)
                      * N ** (1 / beta))
assert abs(mixed_shift[0.5] - 1) > 1e-3
assert mixed_survival(5.0, N) > mixed_survival(5.0, 1) ** N

# Neglected: temperature differences.
k_eV = constants.k / constants.e
delta_K = 3.0
offset_factor = np.exp(activation_eV / k_eV
                       * (1 / (temperature + delta_K) - 1 / temperature))
t_seg = temperature + np.linspace(-delta_K, delta_K, N)
hazard = np.exp(beta * activation_eV / k_eV * (1 / temperature - 1 / t_seg))
gradient_factor = hazard.mean() ** (-1 / beta)

# Neglected: the spread of G caused by spacing shrinks at lower field if
# ln(tau) is linear in E or sqrt(E); for a power law in E it stays the same.
use_voltage = 1.0
use_field = 10 * use_voltage / spacing_nm


def shape_from_log_sd(sd):
    return brentq(lambda a: polygamma(1, a) - sd ** 2, 0.1, 1e6)


def median_gain(a):
    return (closed_shared_quantile(0.5, N, a)
            / closed_product_quantile(0.5, N, a) - 1)


alpha_linear = shape_from_log_sd(beta * field_slope * use_field * relative_sd)
alpha_root = shape_from_log_sd(
    beta * field_slope * np.sqrt(field * use_field) * relative_sd)

print(f"beta = {beta}, alpha = {alpha}, segments N = {N}")
print(f"segment time scale tau = {tau:.0f} h")
print(f"segment length = {segment_mm:.0f} mm, "
      f"die total = {N * segment_mm / 1000:.0f} m")
print(f"spacing = {spacing_nm:.0f} nm, voltage = {voltage:.0f} V")
print(f"stress field = {field:.2f} MV/cm, temperature = {temperature:.0f} K")
print(f"field slope = {field_slope} cm/MV, activation = {activation_eV} eV")
print(f"exact time-scale divisor N^(1/beta) = {N ** (1 / beta):.1f}")
for t in (1.0, 5.0, 20.0):
    print(f"t = {t:.0f} h: N*x = {N * load(t):.4f}, "
          f"S shared = {shared_survival(t, N, law):.4f}, "
          f"product = {product_survival(t, N, law):.4f}, "
          f"N_eff = {effective_number(t):.1f}")
print(f"mean G of dies alive at {t_show:.0f} h = {posterior_mean:.3f}")
print(f"segment median = {seg50:.1f} h")
print(f"die median, shared = {die50:.3f} h, product = {prod50:.3f} h")
print(f"product-rule median divisor = {seg50 / prod50:.1f}")
for p in (1e-4, 0.01, 0.5):
    gain = (closed_shared_quantile(p, N, alpha)
            / closed_product_quantile(p, N, alpha) - 1)
    print(f"quantile gain shared/product at p = {p:g}: {100 * gain:.4f} %")
print(f"local slope at median: segment = {slope_seg:.3f}, "
      f"shared die = {slope_die:.3f}, product die = {slope_prod:.3f}")
print(f"die time at p = {p_low:g}: {3600 * die_low:.2f} s")
print(f"tangent-Weibull estimate: {3600 * tangent_low:.2f} s, "
      f"too short by factor {die_low / tangent_low:.2f}")
print("Neglected effects")
print(f"sd of ln G = {np.sqrt(log_var):.3f}, "
      f"equivalent die-to-die spacing sd = {sd_nm:.2f} nm")
for p in (0.01, 0.5):
    q = find_quantile(lambda t: shared_survival(t, N, space_law), p)
    change = q / closed_shared_quantile(p, N, alpha) - 1
    print(f"spacing law instead of gamma, equal mean G, p = {p:g}: "
          f"time change {100 * change:+.2f} %")
print(f"within-die segment spacing sd = {within_nm:.1f} nm")
for p in (0.01, 0.5):
    print(f"  die/segment time ratio over N^(-1/beta), p = {p:g}: "
          f"{mixed_shift[p]:.4f}")
print(f"whole die hotter by {delta_K:.0f} K: time factor {offset_factor:.3f}")
print(f"linear gradient +/-{delta_K:.0f} K: time factor {gradient_factor:.4f}")
print(f"use voltage = {use_voltage:.0f} V, use field = {use_field:.2f} MV/cm")
print(f"alpha at use field: linear-E law {alpha_linear:.1f}, "
      f"sqrt(E) law {alpha_root:.1f}")
print(f"median gain: stress {100 * median_gain(alpha):.2f} %, "
      f"use linear-E {100 * median_gain(alpha_linear):.3f} %, "
      f"use sqrt(E) {100 * median_gain(alpha_root):.2f} %")
print("all good")
```

Printed output:

```
beta = 1.3, alpha = 2.0, segments N = 1000
segment time scale tau = 1000 h
segment length = 1 mm, die total = 1 m
spacing = 40 nm, voltage = 12 V
stress field = 3.00 MV/cm, temperature = 398 K
field slope = 4.5 cm/MV, activation = 0.8 eV
exact time-scale divisor N^(1/beta) = 203.1
t = 1 h: N*x = 0.1259, S shared = 0.8851, product = 0.8817, N_eff = 969.8
t = 5 h: N*x = 1.0201, S shared = 0.4385, product = 0.3606, N_eff = 808.2
t = 20 h: N*x = 6.1850, S shared = 0.0597, product = 0.0021, N_eff = 456.4
mean G of dies alive at 5 h = 0.662
segment median = 865.2 h
die median, shared = 4.260 h, product = 3.715 h
product-rule median divisor = 232.9
quantile gain shared/product at p = 0.0001: 0.0019 %
quantile gain shared/product at p = 0.01: 0.1934 %
quantile gain shared/product at p = 0.5: 14.6840 %
local slope at median: segment = 1.099, shared die = 1.099, product die = 1.300
die time at p = 0.0001: 14.85 s
tangent-Weibull estimate: 1.85 s, too short by factor 8.03
Neglected effects
sd of ln G = 0.803, equivalent die-to-die spacing sd = 1.83 nm
spacing law instead of gamma, equal mean G, p = 0.01: time change +0.32 %
spacing law instead of gamma, equal mean G, p = 0.5: time change +10.05 %
within-die segment spacing sd = 1.0 nm
  die/segment time ratio over N^(-1/beta), p = 0.01: 0.9988
  die/segment time ratio over N^(-1/beta), p = 0.5: 0.9361
whole die hotter by 3 K: time factor 0.840
linear gradient +/-3 K: time factor 0.9938
use voltage = 1 V, use field = 0.25 MV/cm
alpha at use field: linear-E law 223.8, sqrt(E) law 19.1
median gain: stress 14.68 %, use linear-E 0.119 %, use sqrt(E) 1.41 %
all good
```
